Mean and Half-Decay Times of a Stretched-Exponential Relaxation

**Problem**

A thin-film transistor with an amorphous In-Ga-Zn-O channel has been held under negative gate bias and illumination, which has shifted its threshold voltage. The light and the bias are then removed. Let φ(t) be the fraction of the initial shift that is still present at time t, and suppose that the recovery is complete and follows

φ(t) = exp[−√(t/T)],  φ(0) = 1,

with a fixed time constant T. The mean relaxation time is defined as the area under this curve,

⟨t⟩ = ∫₀^∞ φ(t) dt,

and the half-decay time t_h by φ(t_h) = 1/2.

(a) Why does an area deserve the name "mean time"?
(b) Find ⟨t⟩ and t_h in terms of T.
(c) What share of the area has been collected at t_h, and how long must one observe to collect 99% of it?
(d) Show that a population of traps, each emptying exponentially with its own time constant, can produce this φ(t). Which traps determine the mean?
(e) Evaluate the times for T = 10⁴ s and an initial shift of −2 V.

**Hints**

1. The fraction that relaxes between t and t + dt is −φ′(t) dt. Average t with this weight and integrate by parts.
2. The square root disappears if you use u = √(t/T) as the variable. Keep the upper limit finite at first; the result then serves (c) as well.
3. For (d), try time constants τ = 2Tz², where z is a standard normal variable. Complete the square in the exponent.

**Solution**

*(a) Area and mean.* The average time at which the shift is released, counted up to a time X, involves

∫₀^X t(−φ′) dt = −Xφ(X) + ∫₀^X φ dt.

The boundary term at t = 0 vanishes because φ(0) is finite. At the upper end put w = √(X/T), so that Xφ(X) = Tw²e^(−w). Since e^w > w³/6 for positive w, this is smaller than 6T/w and tends to zero. Hence

∫₀^∞ t(−φ′) dt = ∫₀^∞ φ dt = ⟨t⟩.

The weight −φ′ integrates to φ(0) − φ(∞) = 1, so the left side is a properly normalised mean.

*(b) The two times.* With t = Tu² we have dt = 2Tu du. Let U = √(X/T). The area up to X is

A(X) = ∫₀^X φ dt = 2T ∫₀^U u e^(−u) du.

Integration by parts gives

∫₀^U u e^(−u) du = −U e^(−U) + ∫₀^U e^(−u) du = 1 − (1 + U)e^(−U),

and therefore

A(X) = 2T[1 − (1 + U)e^(−U)].

As X → ∞ the second term vanishes, which leaves

⟨t⟩ = 2T.

For the half-decay time, take the logarithm of exp[−√(t_h/T)] = 1/2:

√(t_h/T) = ln 2,  t_h = (ln 2)² T ≈ 0.480 T.

The ratio is ⟨t⟩/t_h = 2/(ln 2)² ≈ 4.16.

The same substitution for a general exponent β > 0, u = (t/T)^β, gives t = Tu^(1/β) and dt = (T/β)u^(1/β−1) du. With the gamma function Γ(p) = ∫₀^∞ u^(p−1)e^(−u) du and pΓ(p) = Γ(p + 1),

⟨t⟩ = (T/β)Γ(1/β) = TΓ(1 + 1/β),  t_h = (ln 2)^(1/β) T.

In the limit β = 1, a simple exponential, these become T and T ln 2, with ratio 1/ln 2 ≈ 1.44. Stretching the decay to β = 1/2 at fixed T thus moves the two times in opposite directions: the mean doubles, while the half-decay time falls from 0.69 T to 0.48 T.

*(c) Where the area lies.* At the half-decay time U = ln 2 and e^(−U) = 1/2, so

A(t_h)/(2T) = 1 − (1 + ln 2)/2 ≈ 0.153.

Half of the shift has gone, but about 85% of the area is still to come. To collect 99% of it, one needs (1 + U)e^(−U) = 0.01. The numerical solution is U ≈ 6.64, or X = U²T ≈ 44 T. A measurement that stops soon after the half-decay time therefore obtains the mean mostly by extrapolation.

The formula has a flaw at the other end: φ′ = −φ/(2√(Tt)) diverges as t → 0, whereas a real process has a finite fastest rate. If the true curve differs from φ only before some short time t₀, and both lie between 0 and 1, the area changes by at most t₀. The mean is then safe as long as t₀ is much shorter than T. If instead the fastest part of the process is missing altogether, the normalised curve changes at later times too, and the mean shifts by an amount that grows as √t₀, much as in Variation 1.

*(d) A population of traps.* Let a trap with time constant τ = 2Tz² have the probability e^(−t/τ) of being still filled at time t. The average over the standard normal variable z, using the symmetry z → −z, is

⟨e^(−t/τ)⟩ = [2/√(2π)] ∫₀^∞ exp[−z²/2 − t/(2Tz²)] dz.

Put z = √2 x and b = ½√(t/T). Then z²/2 = x², and t/(2Tz²) = t/(4Tx²) = b²/x². The prefactor becomes 2√2/√(2π) = 2/√π:

⟨e^(−t/τ)⟩ = (2/√π) ∫₀^∞ exp(−x² − b²/x²) dx.

Because (x − b/x)² = x² − 2b + b²/x², the integral equals e^(−2b)J with

J = ∫₀^∞ exp[−(x − b/x)²] dx.

The substitution x → b/x leaves the exponential unchanged and turns dx into (b/x²) dx, the minus sign being absorbed by exchanging the limits. Adding the two forms of J gives

2J = ∫₀^∞ (1 + b/x²) exp[−(x − b/x)²] dx.

Now w = x − b/x has dw = (1 + b/x²) dx and runs from −∞ to ∞, so 2J = ∫ e^(−w²) dw = √π. Thus

⟨e^(−t/τ)⟩ = (2/√π)(√π/2)e^(−2b) = exp[−√(t/T)],

as required. Each exponential has area τ, so the total area is ⟨τ⟩ = 2T⟨z²⟩ = 2T, in agreement with (b).

Traps slower than the mean, τ > 2T, are those with |z| > 1. They form 31.7% of the population. Their share of ⟨τ⟩ follows from the normal density g(z), for which g′ = −zg:

2∫₁^∞ z²g dz = 2g(1) + 2∫₁^∞ g dz ≈ 0.801.

Fewer than a third of the traps carry 80% of the mean. This population is one possible reading of the decay law. The curve φ(t) alone does not prove that independent traps are its cause.

*(e) The transistor.* With T = 10⁴ s,

⟨t⟩ = 2 × 10⁴ s = 5.56 h,
t_h = 0.4805 × 10⁴ s = 4805 s = 1.33 h.

The shift is −1.00 V at t_h, −0.74 V at T, −0.49 V at 2T, and still −0.085 V at 10T. Collecting 99% of the area takes 5.1 days. If 2T were taken for the time constant of a simple exponential, the predicted half-decay time would be 2T ln 2 = 13 863 s, about 2.9 times the correct value.

**How far a real device moves these numbers**

The inputs are rough typical values for recovery in the dark at zero gate bias: T = 10⁴ s and −2 V at 300 K, with a gate insulator 100 nm thick. Time constants vary widely with composition, processing and stress history, so the hours found here do not carry over to another device. The ratio of the two times does not depend on T, but it does depend on the exponent. Three assumptions matter here.

The exponent may not be 0.50. At fixed T, β = 0.45 gives a mean of 24 786 s and a half-decay time of 4429 s; β = 0.55 gives 17 024 s and 5136 s. The mean is the more sensitive of the two.

The temperature may drift. If T follows an Arrhenius law with an activation energy of 0.8 eV, a device 10 K warmer relaxes 2.71 times faster. Both times shrink by this factor and their ratio is unchanged, provided that all rates share the one activation energy. If the spread of τ came from a spread of energies, warming would also change the shape of the curve.

The trapped charge may drive its own release. Suppose that it consists of holes in the insulator, close to the channel. The field that their charge sets up between them and the channel is then at most about the shift divided by the insulator thickness, 2 V/100 nm = 0.20 MV/cm, reached when they are balanced wholly by electrons in the channel. At zero gate bias this is nearly the case if the flat-band voltage before the stress was close to zero, which is assumed here; the field then pushes the holes towards the channel. With a flat-band voltage of +1 V, the initial field would be only about half as large, and it would vanish and then reverse once about half of the shift had recovered, so the proportionality used below would not hold. Over an assumed escape distance of 1 nm this is an energy of 0.020 eV, to be compared with k_BT = 0.0259 eV; the ratio is g = 0.774. Suppose that the field helps the release, falls in proportion to the remaining charge, and multiplies every rate by e^(gφ). The population then ages by ds = e^(gφ(s)) dt, where s is the time that would give the same state without the field. Hence dt = e^(−gφ(s)) ds, and

t_h = ∫₀^(s_h) e^(−gφ(s)) ds,  ⟨t⟩ = ∫₀^∞ φ(s)e^(−gφ(s)) ds,

with s_h = (ln 2)²T. Here T = 10⁴ s is taken as the time constant without the field. Numerically, t_h falls to 2942 s and ⟨t⟩ to 16 711 s, and the ratio rises from 4.16 to 5.68. A time constant fitted to a recovery measured at zero gate bias would already include this effect, and the reduction should not be applied to it again. In relative terms the half-decay time suffers more (39% against 16%), because the field is strongest early, when φ is near 1. This estimate uses the largest field and treats the trapped charge as a smooth sheet. In SiO₂ a field of 0.20 MV/cm corresponds to about 4 × 10¹¹ holes per cm², some 15 nm apart, much more than the escape distance. For holes placed at random, only the average gain comes near 0.020 eV; a typical hole gains roughly 0.3 to 0.6 of it, and the gain differs from trap to trap. The estimate therefore shows the scale of the effect and is not a prediction. In this model a smaller initial shift would recover more slowly: for −1 V, t_h rises from 2942 s to 3756 s. A dependence on the shift does not by itself prove a field effect, however. If the smaller shift comes from a shorter stress that fills mainly the fast traps, the recovery becomes faster even without any field, and the two effects can mask each other.

**Variation 1: the first reading comes late**

*The first reading is taken 10 s after the stress ends, and both the clock and the normalisation start there. Which times are found?*

Let y = 10 s/T = 0.001, so √y = 0.0316. By then 3.1% of the shift has already gone. The signal has halved since the first reading when √(t/T) = √y + ln 2, with t still counted from the end of the stress. Subtracting the delay yT gives

t_h(late) = [(ln 2 + √y)² − y]T = [(ln 2)² + 2√y ln 2]T = 5243 s.

The mean remaining time is the area left over, divided by the signal at the first reading:

[2T − A(yT)]/φ(yT) = 2T(1 + √y)e^(−√y)/e^(−√y) = 2T(1 + √y) = 20 632 s.

A delay of 10 s lengthens the half-decay time by 438 s, or 9%, and the mean by 632 s, or 3%. The changes grow as √y, which is why so short a delay matters. In the trap picture, the fast traps have emptied unseen and the population that remains is slower. A simple exponential would show no change, because e^(−(t+d)/T)/e^(−d/T) = e^(−t/T) for any delay d.

**Variation 2: part of the shift is permanent**

*A fraction f = 0.05 of the initial shift never recovers. What happens to the two times?*

The measured fraction is now ψ(t) = f + (1 − f)φ(t). Setting ψ = 1/2 gives φ = (1/2 − f)/(1 − f), and so

t_h = T{ln[(1 − f)/(1/2 − f)]}² = T[ln(0.95/0.45)]² = 5583 s.

This is 16% longer than without the remainder. For f ≥ 1/2 the signal never falls to one half.

The area up to time X is fX + (1 − f)A(X). At X = 50T it is 43 870 s, of which the remainder supplies 0.05 × 50T = 25 000 s. At X = 100T it is 68 991 s. The area grows without limit, so it no longer defines a mean time. The cure is to subtract f and divide by 1 − f, which restores φ and the mean 2T for the part that does recover. This needs a record long enough to separate a true plateau from the slow tail: at 10T the tail still amounts to (1 − f)φ = 0.95 × 0.042 = 0.040, or 4% of the initial shift, not far below the 5% of the remainder itself.

The numerical output below lists the main values used here.

Calculated quantities

```
Mean relaxation time / T: 2.000000
Mean release time from explicit sum / T: 2.00000
Half-decay time / T: 0.480453
Mean / half-decay time, exponent 0.5: 4.163
Mean / half-decay time, simple exponential: 1.443
Share of area collected by half-decay time: 0.1534
Time for 99 percent of the area / T: 44.07
Trap population, mean tau / T: 2.0000
Fraction of traps with tau > 2T: 0.3173
Share of mean tau carried by them: 0.8013
-- Example: inputs (rough typical values)
Time constant T: 10000 s
Initial threshold shift: -2.00 V
Temperature: 300 K
Activation energy: 0.80 eV
Gate insulator thickness: 100 nm
-- Example: results
Mean relaxation time: 20000 s = 5.56 h
Half-decay time: 4805 s = 1.33 h
Wrong half-decay time, exponential with 2T: 13863 s
Shift left at 4805 s: -1.000 V
Shift left at 10000 s: -0.736 V
Shift left at 20000 s: -0.486 V
Shift left at 100000 s: -0.085 V
Time for 99 percent of the area: 5.10 days
-- Neglected effects
Delay of first reading: 10 s
Fraction of shift lost before it: 0.0311
Half-decay time from first reading: 5243 s
Mean remaining time from first reading: 20632 s
Exponent 0.45: mean 24786 s, half 4429 s
Exponent 0.55: mean 17024 s, half 5136 s
Permanent remainder, fraction: 0.05
Half-decay time with remainder: 5583 s
Area with remainder, up to 50 T: 43870 s
Area with remainder, up to 100 T: 68991 s
Warming: 10 K
Factor by which warming shortens both times: 2.71
Largest field of trapped charge: 0.20 MV/cm
Assumed escape distance: 1.0 nm
Field energy over that distance: 0.0200 eV
Thermal energy kT: 0.0259 eV
Their ratio g: 0.774
Initial speed-up by the field: 2.17
Half-decay time with field effect: 2942 s
Mean relaxation time with field effect: 16711 s
Mean / half-decay time with field: 5.68
```
